# Why a one-electron Pourbaix line rounds its corner by RT ln2/F

**Question.** A potential–pH diagram is drawn for a dissolved one-electron couple whose oxidised form can lose one proton. The boundary between the two oxidation states is sketched as two straight lines that meet at the pKa. If the boundary is instead defined by equal total concentrations of the two states, it is a smooth curve that misses the corner. Why does it bend smoothly, on which side of the corner does it pass, and what limits its distance from the straight lines?

**Answer.**

## Three species, two oxidation states

Let A be the oxidised form present in acid, B the form left when A loses a proton, and R the reduced form. In the example below they are Fe³⁺, FeOH²⁺ and Fe²⁺. The two reactions are

$$
\mathrm{A}+e^-\rightleftharpoons \mathrm{R},\qquad
\mathrm{A}\rightleftharpoons \mathrm{B}+\mathrm{H^+}.
$$

Any water taking part in the second reaction has unit activity. R has no acid–base step in the pH range considered.

The straight lines and the curve answer different questions. A straight line marks where one oxidised *species* is as concentrated as R. The curve marks where the oxidised *state*, A and B together, is as concentrated as R. Far from the pKa nearly all the oxidised material is in one form, and the two conditions almost coincide. Near the pKa both forms are abundant, and counting one of them misses a substantial part of the total.

The bend is smooth because the acid–base composition changes gradually with pH. Its size is limited because, with two forms, the more abundant one is never less than half of the total.

## From equilibrium to the curve

Potentials are measured against the standard hydrogen electrode. Pairing the couple with that electrode gives the cell reaction A + ½H₂ → R + H⁺, in which the hydrogen and the proton belong to the reference electrode and are in their standard states. By convention their chemical potentials are then zero. The reaction Gibbs energy is $\mu_R-\mu_A$, and for one electron it equals $-FE$. Hence

$$
FE=\mu_A-\mu_R .
$$

For ideal dilute solutes $\mu_i=\mu_i^\circ+RT\ln[i]$, with concentrations divided by the standard concentration. Defining $E_0=(\mu_A^\circ-\mu_R^\circ)/F$ gives

$$
E=E_0+\frac{RT}{F}\ln\frac{[A]}{[R]}. \tag{1}
$$

Let $h$ be the proton activity, so that $\mathrm{pH}=-\log_{10}h$. Acid–base equilibrium requires

$$
K=\frac{h[B]}{[A]},\qquad\text{so}\qquad \frac{[B]}{[A]}=\frac{K}{h}=10^{\mathrm{pH}-\mathrm{p}K_a}. \tag{2}
$$

The total concentration of the oxidised state is therefore

$$
C_{\rm ox}=[A]+[B]=[A]\left(1+\frac{K}{h}\right),
$$

while $C_{\rm red}=[R]$. Solving the first relation for $[A]$ and inserting it in (1) gives, for any pair of totals,

$$
E=E_0+\frac{RT}{F}\ln\frac{C_{\rm ox}}{C_{\rm red}}
-\frac{RT}{F}\ln\left(1+\frac{K}{h}\right).
$$

A fixed ratio of totals moves the whole line up or down without changing its shape. For equal totals the middle term vanishes, and

$$
E=E_0-\frac{RT}{F}\ln\left(1+10^{\mathrm{pH}-\mathrm{p}K_a}\right). \tag{3}
$$

## Where the straight lines come from

Write $x=\mathrm{pH}-\mathrm{p}K_a$. When $x$ is large and negative, the 1 in (3) dominates and

$$
E_{\rm acid}=E_0 .
$$

When $x$ is large and positive, $10^x$ dominates. Since $\ln 10^x=x\ln10$,

$$
E_{\rm base}=E_0-\frac{RT\ln10}{F}\,x .
$$

These lines meet at $x=0$. Each also has an exact meaning as a line of equal species. Equation (1) gives $E=E_0$ when $[A]=[R]$. To find the meaning of the other, substitute $[A]=[B]10^{-x}$ from (2) into (1):

$$
E=E_0-\frac{RT\ln10}{F}x+\frac{RT}{F}\ln\frac{[B]}{[R]} .
$$

Thus $E=E_{\rm base}$ when $[B]=[R]$. The slope arises because reducing B to R consumes one proton along with one electron, whereas reducing A consumes no proton.

The broken line consists of $E_{\rm acid}$ below the pKa and $E_{\rm base}$ above it. Deviations are measured vertically, at fixed pH, from the segment valid on that side. If a segment is extended past the corner, the curve departs from it without limit.

## The gap and its largest value

For $x\le0$, the broken line is at $E_0$, and subtracting (3) gives

$$
\delta=\frac{RT}{F}\ln(1+10^x).
$$

For $x\ge0$, first take the larger term out of the logarithm:

$$
\ln(1+10^x)=\ln\left[10^x(1+10^{-x})\right]
=x\ln10+\ln(1+10^{-x}).
$$

The term $x\ln10$ reproduces the sloping line. The remainder is the gap. Both sides are covered by

$$
\delta=\frac{RT}{F}\ln\left(1+10^{-|x|}\right). \tag{4}
$$

The gap is positive, so the curve lies below the broken line. It depends on $|x|$ alone, so it is symmetric about the pKa. Since $10^{-|x|}$ is at most 1, and equals 1 at $x=0$,

$$
0<\delta\le\frac{RT\ln2}{F}. \tag{5}
$$

At 298.15 K, $RT/F=25.693$ mV, and the bound is $25.693\ln2=17.81$ mV. It is reached at the pKa and nowhere else.

The factor 2 can be seen by standing at the corner. There $E=E_0$ and $\mathrm{pH}=\mathrm{p}K_a$, so (1) gives $[A]=[R]$ and (2) gives $[B]=[A]$. The oxidised total is twice the reduced total. To make the totals equal at the same pH, $[A]/[R]$ must fall from 1 to 1/2, and by (1) this changes the potential by

$$
\frac{RT}{F}\ln\frac12=-\frac{RT\ln2}{F}.
$$

The same result follows from chemical potentials. At the pKa an oxidised total $C$ is divided into two equal parts, and the chemical potential of A contains $RT\ln(C/2)$ instead of $RT\ln C$. Sharing the material between two forms lowers it by $RT\ln2$, and the oxidised state becomes stable down to a lower electrode potential.

## Why the bend has no kink

Let $\alpha$ be the deprotonated fraction of the oxidised state:

$$
\alpha=\frac{[B]}{[A]+[B]}=\frac{10^x}{1+10^x}.
$$

Using $d(10^x)/dx=10^x\ln10$ to differentiate (3),

$$
\frac{dE}{d\,\mathrm{pH}}
=-\frac{RT}{F}\,\frac{10^x\ln10}{1+10^x}
=-\frac{RT\ln10}{F}\,\alpha. \tag{6}
$$

The local slope is the full one-proton slope multiplied by the fraction of oxidised material that has lost its proton. This fraction passes continuously from 0 to 1, so the slope passes continuously from zero to the full one-proton value. Differentiating once more,

$$
\frac{d\alpha}{d\,\mathrm{pH}}
=\frac{10^x\ln10}{(1+10^x)^2}
=\ln10\,\alpha(1-\alpha),
$$

$$
\frac{d^2E}{d\,\mathrm{pH}^2}
=-\frac{RT(\ln10)^2}{F}\,\alpha(1-\alpha).
$$

The product $\alpha(1-\alpha)$ is largest at $\alpha=1/2$, so the slope changes fastest at the pKa. At 298.15 K the full slope is −59.16 mV per pH unit, the slope at the pKa is half of that, −29.58 mV per pH unit, and the second derivative there is −34.05 mV per squared pH unit.

Slope and gap are linked. Coming from strong acid, the curve starts on the horizontal line and falls at the rate (6). Its accumulated fall at the pKa is

$$
\frac{RT}{F}\int_{-\infty}^{0}\frac{10^x\ln10}{1+10^x}\,dx
=\frac{RT}{F}\Big[\ln(1+10^x)\Big]_{-\infty}^{0}
=\frac{RT\ln2}{F}.
$$

The gap at the corner is thus the total effect of the deprotonation that has already taken place below the pKa.

## Numbers for trace iron in an acid rinse

Consider a dilute nitric-acid rinse containing 10 µmol/L of dissolved iron, half Fe(III) and half Fe(II), at 298.15 K. Rough typical constants are $E_0=770$ mV and $\mathrm{p}K_a=2.2$. They are taken as given here; the decimals below serve to show the gaps, not to claim that the constants are known so finely. The table is that of the ideal model at zero ionic strength. The ionic strength brought by the acid itself changes these values, as shown in the last section.

At pH 1.7, $x=-0.5$ and $10^x=0.316$. The gap is $25.693\ln(1.316)=7.06$ mV, so $E=770.00-7.06=762.94$ mV. At pH 3.2, $x=1$. The broken line is at $770.00-59.16=710.84$ mV, the gap is $25.693\ln(1.1)=2.45$ mV, and $E=708.39$ mV.

| pH | $\alpha$ | $E$ (mV) | gap (mV) |
|---|---:|---:|---:|
| 1.2 | 0.091 | 767.55 | 2.45 |
| 1.7 | 0.240 | 762.94 | 7.06 |
| 2.2 | 0.500 | 752.19 | 17.81 |
| 2.7 | 0.760 | 733.36 | 7.06 |
| 3.2 | 0.909 | 708.39 | 2.45 |

At pH 2.2, an iron couple held at the corner potential of 770 mV would have two thirds of its iron as Fe(III). Equal amounts require 752.19 mV.

The distance from the pKa at which the gap has fallen to a chosen value follows from (4):

$$
|x|=-\log_{10}\left(e^{F\delta/RT}-1\right).
$$

For $\delta=1$ mV this is 1.40 pH units. Rounding above 1 mV therefore occupies 2.8 pH units in all, although its greatest height is under 18 mV.

Equation (3) was tested against a calculation that uses neither (2) nor (3). The Gibbs energy of the oxidised state was minimised numerically over its acid–base composition, and the potential was obtained from the derivatives of the Gibbs energies with respect to the two totals. Within three pH units of the pKa, with the constants above, the largest difference was about $10^{-10}$ mV. This confirms the algebra for ideal dilute species with one proton step. It says nothing about how well that model describes a real rinse.

## If the reduced form takes up the proton

Suppose now that the oxidised form has no acid–base step, but R can bind a proton to form HR, whose acid constant is $K_R$. Then $[HR]/[R]=h/K_R$, and the reduced total is $[R](1+h/K_R)$. With $E_0$ defined for unprotonated R, equal totals give

$$
E=E_0+\frac{RT}{F}\ln\left(1+\frac{h}{K_R}\right).
$$

The line is now horizontal at high pH and rises toward low pH. The correction is positive, so the curve lies above its broken line, again by at most 17.81 mV at 298.15 K. In both cases the state that is divided between two forms gains ground: the oxidised region extends downward in the first case, the reduced region upward in the second.

## When one pKa is not enough

The bound (5) belongs to a single proton step. If the oxidised form loses two protons with stepwise constants $K_1$ and $K_2$, its total is

$$
C_{\rm ox}=[A]\left(1+\frac{K_1}{h}+\frac{K_1K_2}{h^2}\right).
$$

Take $K_1=K_2=K$. This case gives the largest gap when the broken line follows the most abundant form at each pH, with a middle segment if $K_2<K_1$. The bracket becomes $1+10^x+10^{2x}$. Its asymptotes are a horizontal line and a line with twice the one-proton slope, meeting at $x=0$. There all three terms equal 1, and the gap is $RT\ln3/F=28.23$ mV at 298.15 K. The limit has changed because three equally abundant forms now share the oxidised total.

Iron lies between these cases. With a rough overall constant $K_1K_2=10^{-5.7}$, the second pKa is 3.5, only 1.3 units above the first. At pH 2.2 the new term is $10^{-5.7+4.4}=0.05$, which lowers the curve by 0.64 mV and makes the gap from the one-step broken line 18.44 mV, slightly above the one-step bound. At pH 3.2 it is $10^{0.7}=5.0$, beside the 11.0 already present, and lowers the curve by 9.65 mV. The one-step model is therefore good at the corner but poor one pH unit above it.

## What a real rinse changes

Some neglected effects move the line and leave its rounding alone. Let a ligand at fixed free concentration $c$ bind A with constant $\beta$. The oxidised total becomes

$$
[A]\left(1+\beta c+\frac{K}{h}\right)
=[A](1+\beta c)\left(1+\frac{K'}{h}\right),\qquad
K'=\frac{K}{1+\beta c}.
$$

The first factor shifts the potential by a constant, and the second has the old form with a new pKa. Binding to R at the same fixed $c$ adds a further constant shift. The bound (5) survives about the new corner.

For 1 mmol/L of free sulfate, with rough binding constants of $10^4$ for Fe³⁺ and $10^{2.2}$ for Fe²⁺, the corner of the one-step model moves from pH 2.2 to 3.24 and its rounding stays at 17.81 mV. For iron, however, the second hydrolysis is no longer small at the new corner: it adds a term of about 6 to the 22 already present in the bracket, and lowers the curve there by about 6 mV more. At pH 2.2 the line itself is lowered by 42.3 mV, more than twice the rounding. These figures use constants for zero ionic strength. At the ionic strength of about 0.01 mol/L that acid and sulfate bring at pH 2.2, the Davies equation reduces the lowering caused by sulfate to about 25 mV. The corner lies near pH 3.0 if that ionic strength is held, and near pH 3.1 if it is left to fall with the acid, to about 0.004 mol/L there. Chloride at the same free concentration, with a rough constant of $10^{1.5}$ for Fe³⁺ alone, lowers the line at pH 2.2 by 0.40 mV at zero ionic strength. If the total sulfate is fixed instead, some of it turns into bisulfate in acid. Then $c$ varies with pH, and the factorisation no longer gives a constant shift.

Ionic strength acts in a similar way. When it is constant, the activity coefficients can be absorbed into $E_0$ and $K$. The Davies equation at 0.1 mol/L gives a horizontal branch lowered by 31.7 mV and a corner at pH 2.74, with the rounding still 17.81 mV. At 0.01 mol/L the horizontal branch is lowered by 13.2 mV. The difference between these shifts, about 18 mV, is as large as the rounding. These figures depend on the activity model: an extended Debye–Hückel form with ion sizes of 9, 6 and 5 Å for Fe³⁺, Fe²⁺ and FeOH²⁺ gives shifts of about 21 and 11 mV and a corner at pH 2.53. In either model, letting the ionic strength vary along a pH sweep can distort the curve appreciably. A rinse of nitric acid alone is such a case: its ionic strength is about 0.08 mol/L at pH 1.2, 0.007 mol/L at pH 2.2 and 0.0007 mol/L at pH 3.2. The Davies equation then gives about 740 mV at pH 1.2 and 746 mV at pH 2.2, against 767.55 and 752.19 mV in the table. The acid branch is no longer flat but rises to a maximum near pH 1.9 (with the ion-size form, about 749 mV at pH 1.2 and a maximum near pH 1.7). An inert salt removes this difficulty if the total ionic strength, acid included, is held steady; a fixed addition of 0.1 mol/L still leaves a shift of about 5 mV at pH 1.2. At 0.1 mol/L the second hydrolysis raises the gap at the moved corner to about 18.8 mV.

Temperature changes the rounding itself, in proportion to $T$. At 333.15 K it is 19.90 mV. With a rough temperature coefficient of 1.2 mV/K for $E_0$ and a rough hydrolysis enthalpy of 43 kJ/mol, the corner of the ideal model moves at the same time to 812 mV and pH 1.41; in nitric acid alone, the ionic strength of the acid puts it nearer 790 mV and pH 1.7. A diagram drawn for room temperature would misplace the corner of a hot bath by more than it would misjudge the rounding.

At this low iron concentration, pairing of Fe(III) into a hydroxo dimer shifts the line at pH 2.2 by about 0.002 mV, with a rough formation constant of $10^{-2.95}$. Hydrolysis of Fe²⁺, with a rough pKa of 9.5, is smaller still. Precipitation is a firmer limit. With a rough constant of $10^{3.5}$ for dissolving ferric hydroxide in acid to give Fe³⁺, 5 µmol/L of Fe(III) saturates at pH 3.4. Above that pH, the dissolved-species line can describe only a supersaturated solution. This constant belongs to the freshly precipitated hydroxide. Goethite and hematite are far less soluble: with rough constants between $10^{0.5}$ and $10^{-2}$ per iron atom, saturation comes between pH 2.0 and 1.1 at zero ionic strength, or between about 2.1 and 1.4 when the ionic strength of the acid is included. The corner itself is then metastable, and it is observed only while these solids have not formed.

Nitrate is treated as inert, although it binds Fe³⁺ weakly and is thermodynamically able to oxidise Fe(II) at these pH values. Dissolved air is also outside the model. Oxygen can convert Fe(II) to Fe(III), so the totals need not stay equal, and an electrode exposed to both couples need not report the iron potential. For the rinse considered here, the 17.8 mV rounding is a sound estimate near the first pKa if the iron couple is at equilibrium, free ligands and ionic strength are steady, the corner stays well below the second pKa, and it is placed with constants that suit the actual solution. Without an added salt, the condition of steady ionic strength is not met. The values for the ideal model and for most of the effects taken singly are collected in the numerical output below; those for nitric acid alone, for goethite and hematite, and for combined effects are not.

## Computed values

```
temperature: 298.15 K
RT/F: 25.693 mV
RT ln10/F: 59.16 mV per pH
bound RT ln2/F: 17.81 mV
input E0: 770 mV; input pKa: 2.2
total iron: 10 umol/L, half in each state
pH | alpha | E (mV) | broken line (mV) | gap (mV)
1.2 | 0.0909 | 767.55 | 770.00 | 2.45
1.7 | 0.2403 | 762.94 | 770.00 | 7.06
2.2 | 0.5000 | 752.19 | 770.00 | 17.81
2.7 | 0.7597 | 733.36 | 740.42 | 7.06
3.2 | 0.9091 | 708.39 | 710.84 | 2.45
largest Gibbs-minus-formula error: 1.0e-10 mV
slope at pKa: -29.58 mV per pH
curvature at pKa: -34.05 mV per pH^2
Fe(III)/Fe(II) totals on broken line at pKa: 2.0000
gap is 1 mV at distance from pKa: 1.40 pH
mirror case, curve above corner by: 17.81 mV
two coincident steps, rounding: 28.23 mV
Neglected effects: shift of E from the simple line
second hydrolysis, pH 2.2: -0.64 mV
second hydrolysis, pH 3.2: -9.65 mV
gap at pH 2.2 with second hydrolysis: 18.44 mV
dimer, pH 2.2: -1.8e-03 mV
Fe(II) hydrolysis, pH 2.2: 1.3e-06 mV
free ligand concentration: 1 mmol/L
chloride, pH 2.2: -0.40 mV
sulfate, pH 2.2: -42.3 mV
sulfate: corner pH 3.24, rounding 17.81 mV
ionic strength 0.01 mol/L: flat branch shift -13.2 mV
ionic strength 0.1 mol/L: flat branch shift -31.7 mV
0.1 mol/L: corner pH 2.74, rounding 17.81 mV
at 333.15 K: E0 812 mV, corner pH 1.41
at 333.15 K: rounding 19.90 mV
ferric hydroxide saturates at pH: 3.4
```
